# Freeze-out of holes in an uncompensated semiconductor

In a semiconductor doped with acceptors alone, the hole concentration at low temperature is thermally activated with half the acceptor binding energy. With the valence band edge $E_v$, the binding energy $E_a$, the acceptor concentration $N_a$, the effective density of states $N_v$ and the degeneracy ratio $g$, the law reads

$$p=\sqrt{\frac{N_vN_a}{g}}\;e^{-E_a/2k_BT},\qquad E_F=E_v+\frac{E_a}{2}+\frac{k_BT}{2}\ln\frac{gN_v}{N_a}.$$

It holds for $p_1\ll N_a$, where

$$p_1=\frac{N_v}{g}\,e^{-E_a/k_BT}.$$

This page derives the law, bounds its error, and applies it to a model of aluminium-doped 4H-SiC. The corresponding law for donors follows by the same steps and is stated near the end.

## Premises and conventions

Energies are electron energies and increase upwards. Concentrations are numbers per volume, and $\ln$ is the natural logarithm.

1. The crystal is in thermal equilibrium and locally neutral.
2. It contains acceptors of concentration $N_a$, no donors and no other charged defects. The acceptors do not interact, and all have the same level $E_A=E_v+E_a$, with $0<E_a<E_g$, where $E_g$ is the band gap.
3. An acceptor is either ionized (negative, degeneracy $g_-$) or neutral in its ground state (degeneracy $g_0$). Excited neutral states are left out. The ratio is $g=g_0/g_-$.
4. The valence band is parabolic with density-of-states mass $m_h$. Counting both spins, its density of states is
$$D(E)=\frac{1}{2\pi^2}\left(\frac{2m_h}{\hbar^2}\right)^{3/2}\sqrt{E_v-E},\qquad E<E_v.$$
5. The holes are non-degenerate: $E_F-E_v\gg k_BT$.
6. The electron concentration $n$ in the conduction band is far smaller than $p$.
7. $E_a$, $g$, $N_a$ and $m_h$ do not depend on temperature.

Premises 5 and 6 concern quantities that the calculation itself delivers. They are therefore checked after the solution is found.

## Step 1: holes in the valence band

A state at energy $E$ is empty with probability

$$1-f(E)=\frac{1}{1+e^{(E_F-E)/k_BT}}.$$

Put $E=E_v-xk_BT$ and $\eta=(E_F-E_v)/k_BT$. The probability becomes $y/(1+y)$ with $y=e^{-\eta-x}$. Since $1-y<1/(1+y)<1$ and $y\le e^{-\eta}$, it lies between $(1-e^{-\eta})\,y$ and $y$. Replacing it by $y$ therefore overestimates $p$ by a fraction of at most $e^{-\eta}$ of the replacement value. Premise 5 makes this fraction small.

With the replacement,

$$p=\frac{1}{2\pi^2}\left(\frac{2m_hk_BT}{\hbar^2}\right)^{3/2}e^{-\eta}\int_0^\infty\sqrt{x}\,e^{-x}\,dx .$$

The integral equals $\sqrt\pi/2$. Collecting the factors gives

$$p=N_v\,e^{-(E_F-E_v)/k_BT},\qquad N_v=2\left(\frac{m_hk_BT}{2\pi\hbar^2}\right)^{3/2}.$$

Hence $e^{-\eta}=p/N_v$, so premise 5 can be checked as $p\ll N_v$.

## Step 2: occupation of the acceptors

Let the neutral acceptor hold $N$ electrons at total energy $E_0$, and let the ionized one hold $N+1$ electrons at total energy $E_-$. The level is the difference $E_A=E_--E_0$. In the grand canonical ensemble the two charge states have the weights

$$w_0=g_0\,e^{-(E_0-NE_F)/k_BT},\qquad w_-=g_-\,e^{-(E_--(N+1)E_F)/k_BT}.$$

Dividing them gives the ratio of neutral to ionized acceptors:

$$\frac{N_a^0}{N_a^-}=\frac{w_0}{w_-}=g\,e^{(E_A-E_F)/k_BT}.$$

Since $N_a^0+N_a^-=N_a$, the ionized concentration is

$$N_a^-=\frac{N_a}{1+g\,e^{(E_A-E_F)/k_BT}}.$$

Raising the Fermi level increases the ionized share, because ionizing an acceptor means adding an electron to it.

## Step 3: a mass-action law

Multiply $p$ from step 1 by $N_a^-/N_a^0$ from step 2. The Fermi level cancels:

$$\frac{p\,N_a^-}{N_a^0}=\frac{N_v}{g}\,e^{-(E_A-E_v)/k_BT}=\frac{N_v}{g}\,e^{-E_a/k_BT}=p_1 .$$

This is the equilibrium condition of the reaction in which a neutral acceptor becomes an ionized acceptor and a free hole. The quantity $p_1$ has the dimension of a concentration and contains the full binding energy.

## Step 4: neutrality

Without donors, neutrality requires $p=N_a^-+n$. By premise 6 this becomes $p=N_a^-$, and therefore $N_a^0=N_a-p$. Inserting both into the mass-action law gives

$$\frac{p^2}{N_a-p}=p_1\quad\Longleftrightarrow\quad p^2+p_1p-p_1N_a=0 .$$

The product of the two roots is $-p_1N_a<0$, so one root is positive:

$$p=\frac{p_1}{2}\left(\sqrt{1+\frac{4N_a}{p_1}}-1\right).$$

This expression is called the full solution below. It does not yet assume freeze-out.

## Step 5: the freeze-out limit and its error

Define

$$p_0=\sqrt{p_1N_a},\qquad \delta=\frac12\sqrt{\frac{p_1}{N_a}} .$$

Taking $p_0$ out of the full solution gives

$$p=p_0\left(\sqrt{1+\delta^2}-\delta\right).$$

For $\delta>0$ we have $1<\sqrt{1+\delta^2}<1+\delta$, and hence

$$1-\delta<\frac{p}{p_0}<1 .$$

When $p_1\ll N_a$, $\delta$ is small and $p$ approaches $p_0$. Inserting $p_1$ yields the freeze-out law:

$$p\simeq p_0=\sqrt{\frac{N_vN_a}{g}}\;e^{-E_a/2k_BT}.$$

The law overestimates the full solution by less than the fraction $\delta$ of $p_0$. Since $p_0/N_a=2\delta$, this bound is half the ionized fraction that the law itself predicts.

The factor one half in the exponent has a plain origin. Each ionization creates one hole and one ionized acceptor, so the two concentrations are equal and their product is $p^2$. The supply of neutral acceptors stays close to $N_a$. The square root that solves for $p$ halves the exponent of $p_1$.

## Step 6: the Fermi level

Step 1 gives $E_F-E_v=k_BT\ln(N_v/p)$. With $p=p_0$,

$$E_F-E_v=k_BT\left[\ln N_v-\frac12\ln\frac{N_vN_a}{g}+\frac{E_a}{2k_BT}\right]
=\frac{E_a}{2}+\frac{k_BT}{2}\ln\frac{gN_v}{N_a}.$$

The full solution adds a small term. The factor $\sqrt{1+\delta^2}-\delta$ is the reciprocal of $\sqrt{1+\delta^2}+\delta=e^{\operatorname{asinh}\delta}$. The Fermi level of the full solution therefore lies higher by $k_BT\operatorname{asinh}\delta$.

### Limit of zero temperature

Let $T_*$ be the temperature at which $gN_v=N_a$. Since $N_v\propto T^{3/2}$, we have $gN_v/N_a=(T/T_*)^{3/2}$ and

$$E_F-E_v=\frac{E_a}{2}+\frac34k_BT\ln\frac{T}{T_*}.$$

The product $T\ln(T/T_*)$ tends to zero as $T\to0$. The Fermi level therefore tends to $E_v+E_a/2$, the midpoint between the band edge and the acceptor level.

The premises used remain consistent in this limit:

- $p_1/N_a\to0$, because the exponential in $p_1$ vanishes and $N_v$ decreases as well.
- $p_0/N_v=\sqrt{N_a/(gN_v)}\,e^{-E_a/2k_BT}\to0$, because the exponential outweighs the power $T^{-3/4}$. The holes stay non-degenerate.
- For non-degenerate electrons with effective density of states $N_c$, $np=N_cN_v\,e^{-E_g/k_BT}$. Dividing by $p_0^2$ gives
$$\frac{n}{p}\simeq\frac{gN_c}{N_a}\,e^{-(E_g-E_a)/k_BT},$$
which also tends to zero because $E_a<E_g$.

The sign of the logarithm shows the side from which the midpoint is approached. Above $T_*$ the Fermi level lies above the midpoint, and below $T_*$ it lies below. With $x=T/T_*$, the function $x\ln x$ has the derivative $\ln x+1$ and its minimum $-1/e$ at $x=1/e$. On cooling, the Fermi level thus passes through a lowest position, $3k_BT_*/4e$ below the midpoint, and then rises to the midpoint. This statement uses the freeze-out law at $T_*$ and below, which is justified for $k_BT_*\ll E_a$.

## Step 7: reading the binding energy from a plot

Write $N_v=CT^{3/2}$ with $C$ independent of temperature. The freeze-out law becomes

$$\ln\left(pT^{-3/4}\right)=\frac12\ln\frac{CN_a}{g}-\frac{E_a}{2k_B}\,\frac1T ,$$

where the logarithms are taken of numerical values in fixed units. Plotted against $1/T$, this is a straight line of slope $-E_a/2k_B$. The binding energy is $2k_B$ times the magnitude of the slope.

If $\ln p$ is plotted without the factor $T^{-3/4}$, the term $\frac34\ln T$ contributes $-\frac34T$ to the slope. The same reading then returns $E_a+\frac32k_BT$, which is too large by $\frac32k_BT$.

The full solution shows how the half develops. Let $\alpha=p/N_a$ be the ionized fraction. From $p_1=N_a\alpha^2/(1-\alpha)$,

$$\frac{d\ln p_1}{d\ln p}=2+\frac{\alpha}{1-\alpha}=\frac{2-\alpha}{1-\alpha},
\qquad s\equiv\frac{d\ln p}{d\ln p_1}=\frac{1-\alpha}{2-\alpha}.$$

For $\alpha\to0$ the exponent $s$ tends to one half, and for $\alpha\to1$ it tends to zero. Because $d\ln p_1/d(1/T)=-(E_a+\frac32k_BT)/k_B$, the energy read from the plot of $\ln(pT^{-3/4})$ is

$$E_{\text{plot}}=2s\left(E_a+\tfrac32k_BT\right)-\tfrac32k_BT ,$$

which becomes $E_a$ for $\alpha\to0$.

## What the absence of donors contributes

Suppose that donors of concentration $N_d<N_a$ are present, all ionized. Neutrality becomes $N_a^-=p+N_d$, and the mass-action law reads

$$\frac{p\,(p+N_d)}{N_a-N_d-p}=p_1 .$$

If $N_d\ll p$ and $p\ll N_a$, the equation reduces to $p^2\simeq p_1N_a$, the law derived above. If instead $p\ll N_d$ and $p\ll N_a-N_d$, it reduces to

$$p\simeq p_1\,\frac{N_a-N_d}{N_d},$$

and the exponent contains the full $E_a$. Step 1 then gives

$$E_F-E_v=E_a+k_BT\ln\frac{gN_d}{N_a-N_d},$$

which tends to $E_a$ as $T\to0$. For any fixed $N_d>0$ cooling eventually leads to $p\ll N_d$. The midpoint as the zero-temperature limit therefore belongs to $N_d=0$, and the half-energy law at a finite temperature requires $N_d\ll p$.

## The same law for donors

For donors of concentration $N_d$ without acceptors, let the level lie at $E_c-E_d$, where $E_c$ is the conduction band edge. Here $g$ is the degeneracy of the neutral donor divided by that of the ionized one. The steps above, with electrons in place of holes, give

$$\frac{n^2}{N_d-n}=n_1=\frac{N_c}{g}\,e^{-E_d/k_BT}.$$

For $n_1\ll N_d$ it follows that

$$n\simeq\sqrt{\frac{N_cN_d}{g}}\;e^{-E_d/2k_BT},\qquad
E_F=E_c-\frac{E_d}{2}+\frac{k_BT}{2}\ln\frac{N_d}{gN_c}.$$

## Illustration: a model of 4H-SiC:Al at 200 K

The temperature and the acceptor concentration $N_a=$ 10¹⁷ cm$^{-3}$ are given. The model has an assumed binding energy $E_a=$ 0.2 eV, an assumed degeneracy ratio $g=$ 4, and an assumed hole density-of-states mass of 1.0 free-electron masses. For the check on electrons, the conduction band has an assumed total density-of-states mass of 0.8 free-electron masses. The band gap is the compiled value 3.26 eV (Daiki Deguchi 2016), listed without a temperature and used here as the model's gap.

The thermal energy is $k_BT=$ 17.2 meV. The formulas above then give:

| Quantity | Value | Unit |
|---|---|---|
| $N_v$ | 1.37 × 10¹⁹ | cm$^{-3}$ |
| $p_1$ | 3.12 × 10¹³ | cm$^{-3}$ |
| $p_0$, freeze-out law | 1.77 × 10¹⁵ | cm$^{-3}$ |
| $p$, full solution | 1.75 × 10¹⁵ | cm$^{-3}$ |
| $\delta$, error bound | 0.00883 | none |
| $E_F-E_v$, freeze-out law | 154 | meV |
| $T_*$ | 2.99 | K |

**Checking the premises.** The ratio $p_1/N_a$ is 3.12 × 10⁻⁴, so the freeze-out condition is met. The ratio $p_0/N_v$ is 1.29 × 10⁻⁴, so the holes are non-degenerate. The estimated ratio $n/p$ is 3.04 × 10⁻⁷⁵, so the electrons can be dropped from the neutrality condition.

**Reading the result.** In the full solution 1.75 percent of the acceptors are ionized. The Fermi level lies above the midpoint at $E_a/2=$ 100 meV, as it must for $T>T_*$. The plot of $\ln(pT^{-3/4})$ has a local slope at this temperature that returns $E_{\text{plot}}=$ 0.198 eV. Without the factor $T^{-3/4}$, the freeze-out law would return 0.226 eV.

Any donors would have to stay far below $p$ for the half-energy law to apply. In this model their concentration must therefore be far below 1.75 × 10¹⁵ cm$^{-3}$, although the acceptor concentration is 57.2 times as large as that limit.